# Counting Ions in a Doubly Charged Implant Beam

**Q:** I have just run a deep phosphorus well implant. The request was $2\times10^{13}\ \mathrm{cm^{-2}}$ over a scanned area of $1000\ \mathrm{cm^2}$. The controller integrates the beam current and divides the charge by the elementary charge $e$, which gives the number of ions. It therefore had to collect

$$
(1.602\times10^{-19}\ \mathrm{C})(2\times10^{13}\ \mathrm{cm^{-2}})(1000\ \mathrm{cm^2})=3.204\ \mathrm{mC}.
$$

At $200\ \mathrm{\mu A}$ that took $16.02\ \mathrm{s}$, and the beam stopped on time. The beam was P$^{++}$, so that I could reach $400\ \mathrm{keV}$ with $200\ \mathrm{kV}$. The dose should be right, because charge comes in units of $e$ and the meter counted those units.

**A:** The meter did count units of $e$. The question is how many units each ion brought. Consider a Faraday cup connected to ground through the meter, and suppose for now that nothing leaves the cup. An ion of charge $+ze$ enters and stays. The cup does not charge up over the run, so this charge must be balanced through the wire: $z$ electrons flow from ground into the cup. The meter registers $ze$ for one ion. After $N$ identical ions the metered charge is

$$
Q_{\mathrm m}=zeN .
$$

For P$^+$, $z=1$, and $Q_{\mathrm m}/e$ equals $N$. For P$^{++}$, $z=2$, and $Q_{\mathrm m}/e$ equals $2N$.

**Q:** Then what dose did I get?

**A:** Let the beam be spread uniformly over an area $A$ at normal incidence, and let $Q_{\mathrm m}$ be the charge that enters this area. The delivered dose is the number of ions per area,

$$
D=\frac{N}{A}=\frac{Q_{\mathrm m}}{zeA}.
$$

Call the charge number entered in the controller $s$. The controller assumes that each ion brings $se$, so for a requested dose $D_{\mathrm{req}}$ it stops at

$$
Q_{\mathrm m}=s\,e\,D_{\mathrm{req}}A .
$$

Insert this charge in the expression for $D$. The factors $e$ and $A$ cancel:

$$
\frac{D}{D_{\mathrm{req}}}
=\frac{s\,e\,D_{\mathrm{req}}A}{z\,e\,A\,D_{\mathrm{req}}}
=\frac{s}{z}.
$$

Dividing the charge by $e$ means $s=1$. Your beam had $z=2$, so the run stopped at half the request, $1\times10^{13}\ \mathrm{cm^{-2}}$. The opposite mistake, $s=2$ with a P$^+$ beam, gives twice the request.

**Q:** Could a drifting beam current have made up for it? The current was not perfectly steady.

**A:** No. The current does not appear in the ratio. A weaker beam takes longer to deliver the charge, but each ion still brings $2e$. Integration corrects for a changing current, not for a wrong charge per ion.

**Q:** You have assumed the very thing I doubt, that the cup reads $2e$ per ion. Is there a count that does not use the cup?

**A:** Use energy. Ions start nearly at rest at a potential $V$ above ground and leave the accelerator at ground potential. The electric field does work $zeV$ on each, whatever the shape of the field along the way, so each arrives with kinetic energy

$$
K=zeV .
$$

If the ions carry all the current $I$ through the accelerator, a charge $I\,\Delta t$ falls through the voltage $V$ in a time $\Delta t$. The field does work $IV\Delta t$, and the beam power is

$$
P=IV=(200\ \mathrm{\mu A})(200\ \mathrm{kV})=40.0\ \mathrm W .
$$

Power divided by energy per ion is the number of ions per second:

$$
R=\frac{P}{K}=\frac{IV}{zeV}=\frac{I}{ze}.
$$

The $40.0\ \mathrm W$ here is calculated from the current. In an experiment a calorimeter can measure $P$ directly, and the depth of the implanted profile can confirm $K$ without assuming the ion's charge. Such a count needs no cup.

**Q:** Put in the numbers for my beam.

**A:** Integrating Newton's equation for phosphorus of mass number 31 through a nonuniform field with a total drop of $200\ \mathrm{kV}$ gives $200.0\ \mathrm{keV}$ for P$^+$ and $400.0\ \mathrm{keV}$ for P$^{++}$, in agreement with $zeV$. For your beam,

$$
R=\frac{40.0\ \mathrm{W}}{(4.000\times10^5)(1.602\times10^{-19}\ \mathrm J)}
=6.242\times10^{14}\ \mathrm{s^{-1}} .
$$

In $16.02\ \mathrm s$ this rate supplies $1.000\times10^{16}$ ions. Over $1000\ \mathrm{cm^2}$ the dose is

$$
D=1.000\times10^{13}\ \mathrm{cm^{-2}} .
$$

With voltage and current held fixed, a P$^+$ beam would carry the same $40.0\ \mathrm W$, but as $1.248\times10^{15}$ ions per second with half the energy each. The doubly charged beam gains energy per ion and loses ions per second by the same factor.

**Q:** So whenever a wafer comes out with half the requested dose, I should look for a wrong charge setting?

**A:** That does not follow. I assumed that nothing leaves the cup. An impact can knock out secondary electrons. If they return to the cup wall, they change nothing. If one escapes, it carries away $-e$, so the cup's net charge rises by $+e$ and the meter reads one unit too many.

Let particle $i$ arrive with charge number $z_i$, and let $g_i$ electrons escape because of it. The metered charge is

$$
Q_{\mathrm m}=\sum_{i=1}^{N}e(z_i+g_i)=eN(m+g),
$$

where $m$ is the mean of $z_i$ and $g$ is the mean of $g_i$. Both are averages over particles, including any neutral ones. Equating this to $s\,e\,D_{\mathrm{req}}A$, with $N=DA$, gives

$$
D(m+g)=s\,D_{\mathrm{req}}
\quad\Longrightarrow\quad
\frac{D}{D_{\mathrm{req}}}=\frac{s}{m+g}.
$$

A P$^+$ beam with the correct setting $s=1$ and one escaping electron per ion also gives $1/(1+1)=1/2$.

I simulated that case ion by ion for a request of 300,000 ions, with random electron numbers of mean one (Poisson distributed). The run stopped at 0.5008 of the request. The small offset is of the size expected from chance. The number of escaping electrons has a standard deviation of one per ion, so over about 150,000 ions the summed charge scatters by $\sqrt{150000}\approx390$ units. Each ion adds two units on average, so the ion count scatters by about 190, or 0.0006 of the request. The same procedure without escaping electrons gave 0.5000 for P$^{++}$ at $s=1$ and 2.0000 for P$^+$ at $s=2$.

**Q:** How would I tell the two causes apart?

**A:** Compare the beam power with the meter reading. For a pure beam of charge number $m$ arriving at rate $R$, the power is $P=R\,meV$, while the cup reads the current $I_{\mathrm{cup}}=Re(m+g)$. Their ratio is

$$
\frac{P}{I_{\mathrm{cup}}V}=\frac{m}{m+g}.
$$

This neglects energy carried away by particles leaving the calorimeter. It gives 1 for P$^{++}$ in a good cup and $1/2$ for P$^+$ with one escaping electron per ion. Another indication comes from the electrode that drives electrons back into the cup. If a stronger retarding voltage lowers the reading while the beam itself stays fixed, escaping electrons are the likely cause. This is not proof, because ions that graze the electrode knock electrons out of it, and those driven into the cup also lower the reading. A reading that does not move is weaker evidence, because it shows that $g$ is not changing, not that $g$ is zero.

**Q:** Then the rule $Q_{\mathrm m}/e$ holds for a singly charged beam in a good cup, and nowhere else?

**A:** That case is sufficient. The condition itself is $m+g=1$, since $Q_{\mathrm m}/e=N(m+g)$. A half-neutralized P$^+$ beam has $m=0.5$, and with $g=0.5$ it would also give the right count, through two errors that cancel. A correct total does not prove that the cup is working properly.

**Q:** Suppose I set $s=2$ and suppress the electrons. The analysing magnet passes only P$^{++}$, so $m$ is 2.

**A:** The magnet selects a radius, not a name. For an ion of mass $M$, speed $v$ and charge $ze$ in a field $B$, the magnetic force supplies the centripetal force:

$$
zevB=\frac{Mv^2}{r}
\quad\Longrightarrow\quad
r=\frac{Mv}{zeB}=\frac{\sqrt{2MK}}{zeB},
$$

because $Mv=\sqrt{2MK}$. Let $U$ be the extraction voltage ahead of the magnet. A P$^{++}$ ion has $K=2eU$, so

$$
r_{++}=\frac{\sqrt{4MeU}}{2eB}=\frac{\sqrt{MeU}}{eB}.
$$

Now take a dimer ion P$_2^+$ that has gained $eU$ and then breaks into P$^+$ and a neutral atom before the magnet. If the energy released in the breakup is neglected, the two equal masses keep the same speed and share the energy equally. The fragment P$^+$ has $K=eU/2$ and

$$
r_{\mathrm{frag}}=\frac{\sqrt{2M\,eU/2}}{eB}=\frac{\sqrt{MeU}}{eB}=r_{++}.
$$

With $U=40\ \mathrm{kV}$ and $B=0.25\ \mathrm T$, orbits integrated from the equation of motion have a radius of $0.4535\ \mathrm m$ for both. An ordinary $40\ \mathrm{keV}$ P$^+$ ion has $0.6413\ \mathrm m$, larger by $\sqrt2$, and can be blocked by a slit.

**Q:** How much does that fragment disturb the dose?

**A:** If a fraction $f$ of the particles are fragments, the mean charge number is $m=2(1-f)+f=2-f$. For an assumed $f=1\,\%$ and $g=0$,

$$
\frac{D}{D_{\mathrm{req}}}=\frac{2}{1.99}=1.0050,
$$

an excess of $0.50\,\%$ relative to the request. The energy is a separate problem. After the magnet the fragment gains another $160\ \mathrm{keV}$ and arrives with $180\ \mathrm{keV}$ instead of $400\ \mathrm{keV}$. It is counted in the phosphorus dose, but it has less than half the intended energy. A correct total dose would not reveal it.

**Q:** Can an ion that was P$^{++}$ behind the magnet arrive as something else?

**A:** Yes, by capturing electrons from residual gas. Let $n$ be the gas density, $\sigma$ the capture cross section and $L$ the path length, and define $t=n\sigma L$. I take the same $\sigma$ for the first and second capture and leave out collisions in which the ion loses an electron. Let $p_2$ and $p_1$ be the fractions of an initially pure P$^{++}$ beam with charge numbers 2 and 1. Along the path,

$$
\frac{dp_2}{dt}=-p_2,\qquad \frac{dp_1}{dt}=p_2-p_1 .
$$

With $p_2(0)=1$, the first equation gives $p_2=e^{-t}$. Multiplying the second by $e^t$ gives $d(p_1e^t)/dt=p_2e^t=1$, and $p_1(0)=0$ then gives $p_1=te^{-t}$. Neutral particles contribute no charge, so

$$
m=2p_2+p_1=e^{-t}(2+t).
$$

A fragment that starts as P$^+$ contributes $e^{-t}$ on average. For the mixed beam,

$$
m=e^{-t}\big[(1-f)(2+t)+f\big].
$$

**Q:** And for a realistic vacuum?

**A:** Take $5\times10^{-6}\ \mathrm{Torr}$ at $300\ \mathrm K$. The ideal gas law $n=p/(k_{\mathrm B}T)$, with $p$ the pressure, gives $1.609\times10^{11}\ \mathrm{cm^{-3}}$. With an assumed $\sigma=1\times10^{-15}\ \mathrm{cm^2}$ and a path of $2\ \mathrm m=200\ \mathrm{cm}$,

$$
t=(1.609\times10^{11})(1\times10^{-15})(200)=0.0322 .
$$

For $f=0$ this gives $m=1.9678$, and the dose is high by $2/1.9678-1=1.64\,\%$. To first order in $t$, $m\approx(1-t)(2+t)\approx2-t$, so the excess is about $t/2$ and proportional to pressure.

I assume that capture happens after the last acceleration and deflection. The particle then keeps its course and, apart from a small collision loss, its energy. It still enters the wafer, but the meter misses part of it. In the extreme of a fully neutralized beam, $m=0$. With $g=0$ as well, the controller would never stop.

**Q:** The excesses add up. Does electron escape make the result worse?

**A:** It acts the other way. Take three secondary electrons per particle, of which $1\,\%$ escape, so $g=3\times0.01=0.03$. For an otherwise pure beam,

$$
\frac{2}{2+0.03}-1=-1.48\,\%.
$$

With fragments, gas and escaping electrons together, $m=1.9578$ and

$$
\frac{D}{D_{\mathrm{req}}}=\frac{2}{1.9578+0.03}=1.0061 .
$$

The net error of $+0.61\,\%$ is smaller than the gas error alone because the contributions partly cancel. That cancellation belongs to these inputs. With no suppression at all, $g=3$, and even the correct setting gives $2/(2+3)=0.400$ of the request. The setting $s=1$ gives 0.200.

**Q:** How close are these inputs to a real machine?

**A:** The dose, current and voltage are rough typical values for a deep well implant on a medium-current machine. The pressure stands for a beam line with some gas released from photoresist. The cross section, electron yield, escape fraction and fragment fraction are rough assumptions, so the percent-level errors indicate size and are not a calibration. The neglect of electron loss is doubtful for a fast ion in gas. Such loss raises $m$ and works against the $1.64\,\%$ excess. If loss is as likely as capture, the two nearly cancel, and if it is more likely, the gas error changes sign. A real cup may also sample only part of the scan, and then the dose depends on how well that sample represents the wafer.

None of the small effects rescues your run. With all three included, $s=1$ gives 0.5031 of the request. The numerical output below lists the separate contributions.

**Q:** Can I repair the wafer by running the same recipe again?

**A:** As far as the dose is concerned, yes, if beam, cup and scan are unchanged. The second run adds another $3.204\ \mathrm{mC}$ and brings the total to $6.409\ \mathrm{mC}$, which is the charge that $s=2$ would have required from the start. Equivalently, set $s=2$ and request the missing $1\times10^{13}\ \mathrm{cm^{-2}}$. For the next wafer, use $s=2$ with the full request: at $200\ \mathrm{\mu A}$ the run should last $32.04\ \mathrm s$.

**Q:** So my $16.02\ \mathrm s$ was the right time for the charge I asked for, but I had asked for the charge of a P$^+$ beam.

**A:** Yes. The integrator measured the charge correctly. The error was in the charge assigned to each ion.

## Computed results

```
Requested dose: 2.00e+13 cm^-2
Scanned area: 1000 cm2
P++ electrical current: 200 uA
Total accelerating voltage: 200 kV
Extraction voltage: 40 kV
Elementary charge: 1.602177e-19 C
Setting s=1: charge at stop 3.204 mC
Setting s=1: charge per area 3.204 uC/cm2
Setting s=1: time at stop 16.02 s
Setting s=1: P++ dose from beam power 1.000e+13 cm^-2
Setting s=2: charge at stop 6.409 mC
Setting s=2: charge per area 6.409 uC/cm2
Setting s=2: time at stop 32.04 s
Setting s=2: P++ dose from beam power 2.000e+13 cm^-2
Beam power: 40.0 W
Charge number 1: ion energy 200.0 keV, ion rate 1.248e+15 1/s
Charge number 2: ion energy 400.0 keV, ion rate 6.242e+14 1/s
Simulated dose/request, pure P++, s=1: 0.5000
Simulated dose/request, pure P+, s=2: 2.0000
Simulated dose/request, P+, s=1, one escaping electron per ion: 0.5008
Magnet field: 0.25 T
Orbit radius, P++ at 80 keV: 0.4535 m
Orbit radius, fragment P+ at 20 keV: 0.4535 m
Orbit radius, ordinary P+ at 40 keV: 0.6413 m
Final energy of fragment P+: 180.0 keV
Assumed P+ number fraction: 1.0 %
Gas: 5.0e-06 Torr, 300 K, path 2.0 m
Assumed capture cross section: 1.0e-15 cm2
Gas density: 1.609e+11 cm^-3; depth t: 0.0322
Assumed electron yield: 3.0 per particle; escape 1.0 %; g: 0.030
Dose error at s=2, P+ fraction only: +0.50 %
Mean charge number, gas only: 1.9678
Dose error at s=2, gas only: +1.64 %
Dose error at s=2, escaping electrons only: -1.48 %
Mean charge number, P+ fraction and gas: 1.9578
Dose error at s=2, all three: +0.61 %
Dose/request at s=1, all three: 0.5031
Dose/request, P++, no electron suppression, s=1: 0.200
Dose/request, P++, no electron suppression, s=2: 0.400
```
